# Free phonon propagators, from imaginary time to the Eliashberg kernel

Dear colleague,

One phonon mode has three propagators: the Matsubara function that enters the Eliashberg kernel, the retarded function that describes linear response, and the time-ordered function. All three follow from two thermal averages, and I derive them here in that order.

## Premises and conventions

The crystal is harmonic. For one phonon branch

$$H=\sum_q \omega_q\left(a_q^\dagger a_q+\tfrac12\right),\qquad [a_q,a_{q'}^\dagger]=\delta_{qq'},\qquad \omega_q=\omega_{-q}>0 .$$

I set $\hbar=1$, so that frequencies are energies, and write $\beta=1/kT$ and $\omega=\omega_q$. Averages are canonical: $\langle X\rangle=\mathrm{Tr}(e^{-\beta H}X)/\mathrm{Tr}\,e^{-\beta H}$. The letter $n$ denotes the thermal occupation and $m$ the integer that labels Matsubara frequencies. The field operator is

$$A=a_q+a_{-q}^\dagger,\qquad A^\dagger=a_q^\dagger+a_{-q}.$$

## The two averages

Because $a_q^\dagger$ raises the energy by $\omega$, we have $e^{-\beta H}a_q^\dagger=e^{-\beta\omega}a_q^\dagger e^{-\beta H}$. Moving $a_q^\dagger$ around the trace then gives

$$n\equiv\langle a_q^\dagger a_q\rangle=e^{-\beta\omega}\langle a_q a_q^\dagger\rangle=e^{-\beta\omega}(n+1),
\qquad n=\frac{1}{e^{\beta\omega}-1}. \tag{1}$$

The mode $-q$ has the same frequency and hence the same $n$. Averages of two annihilation or two creation operators vanish, because $H$ conserves the number of phonons.

## Imaginary time

Let $X(\tau)=e^{\tau H}Xe^{-\tau H}$. From $[H,a_q]=-\omega a_q$ and $[H,a_{-q}^\dagger]=\omega a_{-q}^\dagger$ it follows that

$$A(\tau)=a_q e^{-\omega\tau}+a_{-q}^\dagger e^{\omega\tau}.$$

The Matsubara function is defined by $D(\tau)=-\langle T_\tau A(\tau)A^\dagger(0)\rangle$, where $T_\tau$ puts the later $\tau$ to the left. For $\tau>0$ two of the four products survive:

$$\langle A(\tau)A^\dagger(0)\rangle=\langle a_qa_q^\dagger\rangle e^{-\omega\tau}+\langle a_{-q}^\dagger a_{-q}\rangle e^{\omega\tau}=(n+1)e^{-\omega\tau}+n\,e^{\omega\tau}.$$

For $\tau<0$ the order is reversed, and

$$\langle A^\dagger(0)A(\tau)\rangle=n\,e^{-\omega\tau}+(n+1)e^{\omega\tau}.$$

Both cases are contained in

$$D(\tau)=-\left[(n+1)e^{-\omega|\tau|}+n\,e^{\omega|\tau|}\right],\qquad |\tau|\le\beta. \tag{2}$$

Now take $0<\tau<\beta$ and shift by $-\beta$, so that $|\tau-\beta|=\beta-\tau$. By (1), $(n+1)e^{-\beta\omega}=n$ and $n\,e^{\beta\omega}=n+1$. The two terms in (2) therefore change places, and $D(\tau-\beta)=D(\tau)$. A function of period $\beta$ has a Fourier series with the frequencies

$$\nu_m=2\pi m\,kT,\qquad D(i\nu_m)=\int_0^\beta d\tau\,e^{i\nu_m\tau}D(\tau).$$

Since $e^{i\nu_m\beta}=1$, the integral is

$$D(i\nu_m)=-\frac{(n+1)(e^{-\beta\omega}-1)}{i\nu_m-\omega}-\frac{n(e^{\beta\omega}-1)}{i\nu_m+\omega}.$$

By (1), $(n+1)(e^{-\beta\omega}-1)=-1$ and $n(e^{\beta\omega}-1)=1$. The occupation cancels:

$$\boxed{D(i\nu_m)=\frac{1}{i\nu_m-\omega}-\frac{1}{i\nu_m+\omega}=-\frac{2\omega}{\nu_m^2+\omega^2}} \tag{3}$$

Temperature now enters through the spacing of the points $\nu_m$.

## The sum over frequencies

The occupation returns when the frequencies are summed. The inverse series is

$$D(\tau)=kT\sum_{m=-\infty}^{\infty}e^{-i\nu_m\tau}D(i\nu_m).$$

By (2), $D(\tau)$ is continuous at $\tau=0$, and its periodic extension is continuous everywhere. By (3), the coefficients are bounded by $2\omega/\nu_m^2$ for $m\ne0$, so they are absolutely summable. A continuous periodic function with absolutely summable Fourier coefficients equals its series at every point. At $\tau=0$ this gives

$$-kT\sum_{m}D(i\nu_m)=-D(\tau=0)=2n+1=\coth\frac{\omega}{2kT}. \tag{4}$$

This is the equal-time fluctuation $\langle AA^\dagger\rangle$.

## The retarded function

In real time $X(t)=e^{iHt}Xe^{-iHt}$, so that $A(t)=a_qe^{-i\omega t}+a_{-q}^\dagger e^{i\omega t}$. The retarded function is defined by

$$D_R(t)=-i\theta(t)\langle[A(t),A^\dagger(0)]\rangle .$$

The commutator is $e^{-i\omega t}-e^{i\omega t}=-2i\sin\omega t$, a number without $n$. Hence $D_R(t)=-2\theta(t)\sin\omega t$. For complex $z$ with $\mathrm{Im}\,z>0$ the transform converges:

$$\int_0^\infty dt\,e^{izt}(-2\sin\omega t)=\frac{2\omega}{z^2-\omega^2}. \tag{5}$$

At $z=i\nu_m$ with $m\ge1$ this is (3). The values at these points do not by themselves fix a function, since adding a multiple of $e^{\beta z}-1$ changes none of them. The direct calculation (5) selects the right continuation: use $e^{i\nu_m\beta}=1$ first, as in (3), and then replace $i\nu_m$ by $z$. Approaching a real frequency $\varepsilon$ from above gives

$$\boxed{D_R(\varepsilon)=\frac{2\omega}{(\varepsilon+i0)^2-\omega^2}} \tag{6}$$

Here and below, $i0$ stands for $i\eta$ with $\eta\to0^+$, taken after integration against a smooth test function.

## The time-ordered function

Define $D_T(t)=-i\langle T A(t)A^\dagger(0)\rangle$, with the later time to the left. The averages are those that led to (2), with $\tau$ replaced by $it$:

$$D_T(t)=-i\left[(n+1)e^{-i\omega|t|}+n\,e^{i\omega|t|}\right]=-i\,e^{-i\omega|t|}-2i\,n\cos\omega t .$$

The second form separates the zero-temperature part from the thermal part. I transform each with $\int dt\,e^{i\varepsilon t}$ and a convergence factor $e^{-\eta|t|}$.

**Zero-temperature part.** The integrand is even in $t$ apart from $e^{i\varepsilon t}$, so

$$-2i\int_0^\infty dt\,\cos(\varepsilon t)\,e^{-(\eta+i\omega)t}
=\frac{-2i(\eta+i\omega)}{(\eta+i\omega)^2+\varepsilon^2}
=\frac{2(\omega-i\eta)}{\varepsilon^2-(\omega-i\eta)^2}.$$

In the denominator $-(\omega-i\eta)^2=-\omega^2+2i\eta\omega+\eta^2$. The infinitesimal imaginary part is positive for either sign of $\varepsilon$, and the limit is $2\omega/(\varepsilon^2-\omega^2+i0)$.

**Thermal part.** The same factor gives

$$-i\,n\left[\frac{2\eta}{(\varepsilon-\omega)^2+\eta^2}+\frac{2\eta}{(\varepsilon+\omega)^2+\eta^2}\right].$$

Each Lorentzian has area $2\pi$ and contracts to a point as $\eta\to0^+$, so it becomes $2\pi$ times a delta function. Together,

$$\boxed{D_T(\varepsilon)=\frac{2\omega}{\varepsilon^2-\omega^2+i0}-2\pi i\,n\left[\delta(\varepsilon-\omega)+\delta(\varepsilon+\omega)\right]} \tag{7}$$

To compare (7) with (6), split both into partial fractions and use $\mathrm{Im}\,(x+i0)^{-1}=-\pi\delta(x)$:

$$\mathrm{Im}\,D_R=-\pi[\delta(\varepsilon-\omega)-\delta(\varepsilon+\omega)],\qquad
\mathrm{Im}\,D_T=-\pi(2n+1)[\delta(\varepsilon-\omega)+\delta(\varepsilon+\omega)].$$

Since $2n+1=\coth(\omega/2kT)$ and the hyperbolic cotangent is odd, $\mathrm{Im}\,D_T=\coth(\varepsilon/2kT)\,\mathrm{Im}\,D_R$. The real parts agree. The retarded function thus carries the mode frequency, and the time-ordered function carries the occupation as well.

## A lead line at 7 K

For the illustration, consider a lead line on a chip at 7 K, modelled by two groups of phonons. Their energies are assumed to be $\omega_1=$ 4 meV and $\omega_2=$ 8 meV. Both lie below the cut-off $k\Theta_D=$ 9.05 meV of a Debye model with the compiled Debye temperature of 105 K (Wikipedia).

The Eliashberg kernel is defined by the electron–phonon spectral function $\alpha^2F(\Omega)$. With (3) for a mode of frequency $\Omega$, written $D_\Omega$, it is

$$\lambda(m)=\int_0^\infty d\Omega\,\frac{2\Omega\,\alpha^2F(\Omega)}{\Omega^2+\nu_m^2}
=-\int_0^\infty d\Omega\,\alpha^2F(\Omega)\,D_\Omega(i\nu_m).$$

The argument $\nu_m$ is the difference of two electron frequencies of the form $(2k+1)\pi kT$ with integer $k$, and so a multiple of $2\pi kT$. For the two groups I take

$$\alpha^2F(\Omega)=\sum_{j=1}^{2}\frac{\lambda_j\omega_j}{2}\,\delta(\Omega-\omega_j),
\qquad\text{so that}\qquad
\lambda(m)=\sum_{j=1}^{2}\frac{\lambda_j\,\omega_j^2}{\omega_j^2+\nu_m^2}. \tag{8}$$

The coupling strengths are assumed as well: $\lambda_1=$ 1.0 and $\lambda_2=$ 0.5. The numbers that follow are therefore the model's.

The thermal energy is $kT=$ 0.603 meV, and the spacing of the Matsubara frequencies is $2\pi kT=$ 3.79 meV. Equation (8) gives:

| $m$ | $\nu_m$ (meV) | group 1 | group 2 | $\lambda(m)$ |
|---|---|---|---|---|
| 0 | 0 | 1.0 | 0.5 | 1.50 |
| 1 | 3.79 | 0.527 | 0.408 | 0.935 |
| 2 | 7.58 | 0.218 | 0.263 | 0.481 |
| 3 | 11.4 | 0.110 | 0.166 | 0.276 |

Negative $m$ repeats these values, because (8) is even in $\nu_m$. At $m=1$ the softer group contributes more, and at $m=2$ the stiffer one does.

The occupations are $n_1=$ 0.00132 and $n_2=$ 1.74 × 10⁻⁶. They set the thermal delta functions in (7), whose weights are $2\pi n_j$. They also fix the sum of the kernel, for (4) and (8) give

$$kT\sum_m\lambda(m)=\sum_{j=1}^{2}\frac{\lambda_j\omega_j}{2}(2n_j+1).$$

The right-hand side is 4.01 meV, of which the occupations contribute 0.00529 meV. The $m=0$ term on the left is $kT(\lambda_1+\lambda_2)=$ 0.905 meV, less than a quarter of the total. In this model at 7 K, the terms with $m\ne0$ therefore supply more than three quarters of the summed kernel.